**Stability threshold of a strained, wetting film**

The program tests $h_c=d\ln[4gA/(d^2B^2)]$ and $k_c=B/(2g)$, where $A$ is the wetting energy per area, $d$ its decay length, $g$ the surface stiffness and $B$ the elastic coefficient. It differentiates a real-space energy numerically and diagonalizes the surface-diffusion operator, asserting agreement in threshold, unstable wavenumber and growth rate within grid and box errors. It also asserts that a film with too little wetting energy is unstable even at zero thickness. The isotropic value of $B$ is compared with a traction-free solution on a wavy surface and with an elastic energy minimization in depth. For the example, the formula gives 1.523 nm and diagonalization 1.525 nm, with a critical wavelength of 90 nm. Further output sizes cubic elasticity, thermal roughness, facets, dislocations and finite deposition rate. If growth is counted only from each mode's own stability crossing, tenfold amplification is reached at a total film thickness of 3.8 nm for deposition at 0.01 nm/s and at 2.0 nm for 0.001 nm/s, with an assumed diffusion coefficient. This presumes that roughness is replenished until that crossing. Without replenishment, damping in the thinner film would delay tenfold growth of the initial roughness to more than 100 nm when counted from the bare substrate.

## Verification by program

```python
"""
Result under test: a strained film with wetting energy A exp(-h/d), capillary
stiffness g k^2 and elastic term -B k first becomes linearly unstable at
    h_c = d ln[4 g A / (d^2 B^2)],   at wavenumber k_c = B/(2 g),
provided 4 g A > d^2 B^2.
h: film thickness; A: wetting energy per area; d: its decay length;
g: surface stiffness; B: elastic coefficient (energy per volume);
k: wavenumber of the surface undulation. Units: nm, eV, s, K.
Example: rough typical values for a half-germanium SiGe film on silicon.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import circulant, eigh, null_space
from scipy.optimize import brentq, minimize_scalar

GPA = 1e9 * 1e-27 / constants.e          # eV/nm^3 per GPa
KB = constants.k / constants.e           # eV/K


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Input parameters
young_gpa, poisson, misfit = 120.0, 0.27, 0.02
g, A, d = 7.5, 1.0, 0.25
temperature = 900.0
monolayer = 0.14
atom_volume, site_density, diffusion = 0.021, 7.0, 1000.0
young = young_gpa * GPA
stress = young * misfit / (1 - poisson)
B = 2 * (1 - poisson**2) * stress**2 / young
k_c = B / (2 * g)
h_c = d * np.log(4 * g * A / (d * B)**2)
mobility = diffusion * site_density * atom_volume**2 / (KB * temperature)


# Real-space stability calculation, starting from the energy itself
def diffusion_modes(thickness, wetting, elastic, box, n=160):
    """Rates divided by mobility, and modes, on the mass-conserving subspace."""
    dx = box / n
    separation = np.subtract.outer(np.arange(n), np.arange(n))
    odd = separation % 2 != 0
    kernel = np.zeros((n, n))
    kernel[odd] = (np.pi / box)**2 / np.sin(np.pi * separation[odd] / n)**2

    def energy(h):
        local = wetting * np.exp(-h / d)
        slope = (np.roll(h, -1) - h) / dx
        pairs = np.sum(kernel * (h[:, None] - h[None, :])**2)
        return (dx * np.sum(local + 0.5 * g * slope**2)
                - elastic / (4 * np.pi) * 2 * dx**2 * pairs)

    step = 1e-3
    column = np.zeros(n)
    for j in range(n):
        for s0 in (1, -1):
            for sj in (1, -1):
                h = np.full(n, float(thickness))
                h[0] += s0 * step
                h[j] += sj * step
                column[j] += s0 * sj * energy(h) / (4 * step**2)
    hessian = circulant(column) / dx
    stencil = np.zeros(n)
    stencil[0], stencil[1], stencil[-1] = -2, 1, 1
    operator = circulant(stencil) / dx**2 @ hessian
    basis = null_space(np.ones((1, n)))
    reduced = basis.T @ operator @ basis
    rates, vectors = eigh(0.5 * (reduced + reduced.T))
    return rates, basis @ vectors


def numerical_threshold(elastic, box):
    return brentq(lambda h: diffusion_modes(h, A, elastic, box)[0][-1],
                  0.2, 4.0, xtol=1e-5)


box = 400.0
h_numeric = numerical_threshold(B, box)
assert abs(h_numeric - h_c) < 0.02 * d   # finite grid and discrete modes
_, modes = diffusion_modes(h_numeric + 0.02 * d, A, B, box)
mode_index = np.argmax(np.abs(np.fft.rfft(modes[:, -1])))
k_numeric = 2 * np.pi * mode_index / box
assert abs(k_numeric - k_c) < 2 * np.pi / box

# Doubled misfit multiplies B by four
h_double = d * np.log(4 * g * A / (d * 4 * B)**2)
h_double_numeric = numerical_threshold(4 * B, 200.0)
assert abs(h_double_numeric - h_double) < 0.02 * d

# Weak wetting cannot stabilize even the thinnest film
A_min = (d * B)**2 / (4 * g)
assert diffusion_modes(0.0, 0.5 * A_min, B, box)[0][-1] > 0
assert diffusion_modes(0.0, 1.5 * A_min, B, box)[0][-1] < 0


def growth_rate(k, h):
    return mobility * k**2 * (B * k - g * k**2 - A / d**2 * np.exp(-h / d))


allowed_k = 2 * np.pi * np.arange(1, 30) / box
rate_formula = np.max(growth_rate(allowed_k, h_c + d))
rate_numeric = mobility * diffusion_modes(h_c + d, A, B, box)[0][-1]
assert abs(rate_numeric / rate_formula - 1) < 0.02   # grid error


# Elastic coefficient from a traction-free surface of finite waviness
def wavy_surface_coefficient(amplitude=0.01, harmonics=4):
    x = 2 * np.pi * np.arange(96) / 96
    z, slope = amplitude * np.cos(x), -amplitude * np.sin(x)
    xx, zz, xz = [], [], []
    for n in range(1, harmonics + 1):
        decay, c, s = np.exp(n * z), np.cos(n * x), np.sin(n * x)
        xx += [decay * c, (n * z + 2) * decay * c]
        zz += [-decay * c, -n * z * decay * c]
        xz += [decay * s, (n * z + 1) * decay * s]
    xx, zz, xz = (np.array(q).T for q in (xx, zz, xz))
    matrix = np.vstack((-xx * slope[:, None] + xz,
                        -xz * slope[:, None] + zz))
    target = np.concatenate((slope, np.zeros_like(slope)))
    coefficients = np.linalg.lstsq(matrix, target, rcond=None)[0]
    assert np.max(np.abs(matrix @ coefficients - target)) < 1e-6
    dxx, szz, sxz = (stress * (q @ coefficients) for q in (xx, zz, xz))
    sxx = stress + dxx
    syy = stress + poisson * (dxx + szz)
    density = (sxx**2 + syy**2 + szz**2
               - 2 * poisson * (sxx * syy + syy * szz + szz * sxx)
               + 2 * (1 + poisson) * sxz**2) / (2 * young)
    return -2 * np.mean(density * np.cos(x)) / amplitude


B_wavy = wavy_surface_coefficient()
assert abs(B_wavy / B - 1) < 1e-3


# Elastic energy minimized over depth for a layered half-space
def shear_compliance(film, substrate, scaled_thickness):
    """k times surface displacement per shear traction; (c11,c13,c33,c55)."""
    z = np.concatenate((np.linspace(-15, -scaled_thickness, 601),
                        np.linspace(-scaled_thickness, 0, 21)[1:]))
    stiffness = np.zeros((2 * len(z), 2 * len(z)))
    for i in range(len(z) - 1):
        dz = z[i + 1] - z[i]
        c11, c13, c33, c55 = substrate if i < 600 else film
        elastic = np.array([[c11, c13, 0], [c13, c33, 0], [0, 0, c55]])
        for point in (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)):
            a, b = 1 - point, point
            strain = np.array([[a, 0, b, 0],
                               [0, -1 / dz, 0, 1 / dz],
                               [-1 / dz, -a, 1 / dz, -b]])
            part = slice(2 * i, 2 * i + 4)
            stiffness[part, part] += 0.5 * dz * strain.T @ elastic @ strain
    load = np.zeros(2 * len(z) - 2)
    load[-2] = 1.0
    return np.linalg.solve(stiffness[2:, 2:], load)[-2]


shear = young / (2 * (1 + poisson))
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
isotropic = (lame + 2 * shear, lame, lame + 2 * shear, shear)
B_depth = stress**2 * shear_compliance(isotropic, isotropic, k_c * h_c)
assert abs(B_depth / B - 1) < 1e-3

# Rough cubic elastic constants C11, C12, C44 in GPa
film_gpa, silicon_gpa = (147.0, 56.0, 73.0), (166.0, 64.0, 80.0)


def along_100(c):
    return tuple(GPA * q for q in (c[0], c[1], c[0], c[2]))


def along_110(c):
    return tuple(GPA * q for q in
                 ((c[0] + c[1] + 2 * c[2]) / 2, c[1], c[0], c[2]))


cubic_stress = misfit * GPA * (film_gpa[0] + film_gpa[1]
                               - 2 * film_gpa[1]**2 / film_gpa[0])
f100, s100 = along_100(film_gpa), along_100(silicon_gpa)
f110 = along_110(film_gpa)
B_100 = cubic_stress**2 * shear_compliance(f100, f100, k_c * h_c)
B_110 = cubic_stress**2 * shear_compliance(f110, f110, k_c * h_c)
B_layer = cubic_stress**2 * shear_compliance(f100, s100, k_c * h_c)
B_stiff = cubic_stress**2 * shear_compliance(s100, s100, k_c * h_c)
assert B_stiff < B_layer < B_100


def threshold_shift(new_B):
    return -2 * d * np.log(new_B / B)


# Wetting energy also multiplies the true surface area
h_area = brentq(lambda h: A / d**2 * np.exp(-h / d)
                - B**2 / (4 * (g + A * np.exp(-h / d))), 0.1, 5, xtol=1e-13)
area_shift = h_area - h_c
assert abs(area_shift / (d * (k_c * d)**2) - 1) < 0.01

# Thermal roughness one decay length below threshold
cutoff = np.pi / 0.38
curvature = A / d**2 * np.exp(-(h_c - d) / d)
variance = KB * temperature / (2 * np.pi) * quad(
    lambda k: k / (curvature + g * k**2 - B * k), 0, cutoff,
    points=[k_c, 5 * k_c], limit=200)[0]
nodes, weights = np.polynomial.hermite.hermgauss(30)
average = np.sum(weights * np.exp(-np.sqrt(2 * variance) * nodes / d))
average /= np.sqrt(np.pi)
thermal_shift = variance / (2 * d)
assert abs(d * np.log(average) - thermal_shift) < 1e-8


# Thickness at which a mode has grown tenfold since its own stability crossing
# (roughness is assumed to be replenished until then)
def tenfold_thickness(deposition):
    def for_mode(k):
        drive = B * k - g * k**2
        crossing = d * np.log(A / (d**2 * drive))
        y = np.log(10) * deposition / (mobility * k**2 * drive * d)
        u = brentq(lambda v: v - 1 + np.exp(-v) - y, 0, y + 2)
        return crossing + d * u, crossing
    best = minimize_scalar(lambda k: for_mode(k)[0], method="bounded",
                           bounds=(0.5 * k_c, 1.8 * k_c))
    end, start = for_mode(best.x)
    gain = quad(lambda h: growth_rate(best.x, h) / deposition, start, end)[0]
    assert abs(gain - np.log(10)) < 1e-6
    return end, 2 * np.pi / best.x


fast, slow = 0.01, 0.001
h_fast, wavelength_fast = tenfold_thickness(fast)
h_slow, wavelength_slow = tenfold_thickness(slow)

# Finite amplitude required at k_c, wetting neglected, if the flat surface
# has a facet cusp
step_energy = 0.01
cusp_amplitude = 8 * step_energy / (np.pi * monolayer * g * k_c)
phase = 2 * np.pi * (np.arange(20000) + 0.5) / 20000
cusp_cost = step_energy / monolayer * np.mean(
    np.abs(cusp_amplitude * k_c * np.sin(phase)))
release = 0.5 * (B * k_c - g * k_c**2) * np.mean(
    (cusp_amplitude * np.cos(phase))**2)
assert abs(cusp_cost / release - 1) < 1e-5

# Dislocation line energy balanced against misfit work (60-degree type)
burgers, cos_line, cos_slip = 0.39, 0.5, 0.5


def dislocation_balance(h):
    modulus = shear / (1 - poisson)
    line = (modulus * burgers**2 * (1 - poisson * cos_line**2)
            / (4 * np.pi) * (np.log(h / burgers) + 1))
    work = 2 * modulus * (1 + poisson) * misfit * h * burgers * cos_slip
    return work - line


h_dislocation = brentq(dislocation_balance, 1.0, 100.0)

show("Young modulus E", young_gpa, "GPa")
show("Poisson ratio", poisson, "")
show("Misfit strain", misfit, "")
show("Surface stiffness g", g, "eV/nm^2")
show("Wetting energy A", A, "eV/nm^2")
show("Wetting decay length d", d, "nm")
show("Temperature", temperature, "K")
show("Film stress magnitude", stress / GPA, "GPa")
show("Elastic coefficient B", B, "eV/nm^3", 5)
show("B from wavy surface", B_wavy, "eV/nm^3", 5)
show("B from depth minimization", B_depth, "eV/nm^3", 5)
show("Critical wavenumber k_c", k_c, "1/nm")
show("Critical wavelength", 2 * np.pi / k_c, "nm")
show("Logarithm argument 4gA/(dB)^2", 4 * g * A / (d * B)**2, "")
show("Threshold h_c, formula", h_c, "nm", 5)
show("Threshold, diagonalization", h_numeric, "nm", 5)
show("Diagonalization box length", box, "nm")
show("Threshold in monolayers", h_c / monolayer, "")
show("Monolayer height", monolayer, "nm")
show("Minimum A for a stable film", A_min, "eV/nm^2")
show("Doubled misfit: h_c, formula", h_double, "nm")
show("Doubled misfit: diagonalization", h_double_numeric, "nm")
print("Film C11, C12, C44:", *film_gpa, "GPa")
print("Silicon C11, C12, C44:", *silicon_gpa, "GPa")
show("Cubic B, k along [100]", B_100, "eV/nm^3")
show("Cubic B, k along [110]", B_110, "eV/nm^3")
show("Cubic film on silicon B, [100]", B_layer, "eV/nm^3")
show("h_c shift, cubic [100]", threshold_shift(B_100), "nm", 3)
show("h_c shift, cubic [110]", threshold_shift(B_110), "nm", 3)
show("h_c shift, film on silicon [100]", threshold_shift(B_layer), "nm", 3)
show("h_c shift, wetting area term", area_shift, "nm", 3)
show("Thermal short-wave cutoff", cutoff, "1/nm", 3)
show("Thermal rms roughness at h_c-d", np.sqrt(variance), "nm", 3)
show("Thermal shift estimate", thermal_shift, "nm", 3)
show("Mass-transfer diffusion D", diffusion, "nm^2/s")
show("Surface site density n", site_density, "1/nm^2")
show("Atomic volume", atom_volume, "nm^3")
show("Mobility M", mobility, "nm^6/(eV s)", 3)
show("Largest rate at h_c+d, formula", rate_formula, "1/s", 4)
show("Largest rate, diagonalization", rate_numeric, "1/s", 4)
show("Fast deposition rate", fast, "nm/s")
show("Fast: tenfold growth thickness", h_fast, "nm", 3)
show("Fast: wavelength", wavelength_fast, "nm", 3)
show("Slow deposition rate", slow, "nm/s")
show("Slow: tenfold growth thickness", h_slow, "nm", 3)
show("Slow: wavelength", wavelength_slow, "nm", 3)
show("Assumed facet step energy", step_energy, "eV/nm")
show("Facet escape amplitude", cusp_amplitude, "nm", 3)
show("Burgers vector length", burgers, "nm")
show("Dislocation thickness estimate", h_dislocation, "nm", 3)
print("all tests passed")
```

Printed output:

```
Young modulus E: 120 GPa
Poisson ratio: 0.27
Misfit strain: 0.02
Surface stiffness g: 7.5 eV/nm^2
Wetting energy A: 1 eV/nm^2
Wetting decay length d: 0.25 nm
Temperature: 900 K
Film stress magnitude: 3.288 GPa
Elastic coefficient B: 1.0424 eV/nm^3
B from wavy surface: 1.0423 eV/nm^3
B from depth minimization: 1.0423 eV/nm^3
Critical wavenumber k_c: 0.06949 1/nm
Critical wavelength: 90.41 nm
Logarithm argument 4gA/(dB)^2: 441.7
Threshold h_c, formula: 1.5227 nm
Threshold, diagonalization: 1.5246 nm
Diagonalization box length: 400 nm
Threshold in monolayers: 10.88
Monolayer height: 0.14 nm
Minimum A for a stable film: 0.002264 eV/nm^2
Doubled misfit: h_c, formula: 0.8295 nm
Doubled misfit: diagonalization: 0.8269 nm
Film C11, C12, C44: 147.0 56.0 73.0 GPa
Silicon C11, C12, C44: 166.0 64.0 80.0 GPa
Cubic B, k along [100]: 0.8785 eV/nm^3
Cubic B, k along [110]: 0.7856 eV/nm^3
Cubic film on silicon B, [100]: 0.8069 eV/nm^3
h_c shift, cubic [100]: 0.0855 nm
h_c shift, cubic [110]: 0.141 nm
h_c shift, film on silicon [100]: 0.128 nm
h_c shift, wetting area term: 7.54e-05 nm
Thermal short-wave cutoff: 8.27 1/nm
Thermal rms roughness at h_c-d: 0.099 nm
Thermal shift estimate: 0.0196 nm
Mass-transfer diffusion D: 1000 nm^2/s
Surface site density n: 7 1/nm^2
Atomic volume: 0.021 nm^3
Mobility M: 39.8 nm^6/(eV s)
Largest rate at h_c+d, formula: 0.00647 1/s
Largest rate, diagonalization: 0.006549 1/s
Fast deposition rate: 0.01 nm/s
Fast: tenfold growth thickness: 3.8 nm
Fast: wavelength: 61.5 nm
Slow deposition rate: 0.001 nm/s
Slow: tenfold growth thickness: 1.96 nm
Slow: wavelength: 67.6 nm
Assumed facet step energy: 0.01 eV/nm
Facet escape amplitude: 0.349 nm
Burgers vector length: 0.39 nm
Dislocation thickness estimate: 3.7 nm
all tests passed
```
